QUESTION: How do I get the nickel concentration and both acceptor levels from counter-doped germanium?

I have four slices of germanium. They share one unknown concentration N of nickel, which is to be treated as a double acceptor, and they differ in the known concentration D of shallow donors. Hall readings at 180 K gave the carrier type and the majority concentration. The numbers are made up for an exercise and rounded as data are:

Slice 1: D₁ = 10¹⁵ cm⁻³, p-type, p₁ = 3.72 × 10¹² cm⁻³
Slice 2: D₂ = 3.0 × 10¹⁵ cm⁻³, p-type, p₂ = 4.58 × 10¹¹ cm⁻³
Slice 3: D₃ = 6.0 × 10¹⁵ cm⁻³, n-type, n₃ = 6.00 × 10¹⁰ cm⁻³
Slice 4: D₄ = 7.0 × 10¹⁵ cm⁻³, n-type, n₄ = 1.58 × 10¹¹ cm⁻³

The standard errors are 1 % for each D, 2 % for each carrier concentration, and 1 K for the temperature, which is common to the four slices. All these errors are independent.

What are N and the two levels, how do the errors carry through, and at which donor concentration does the carrier type change?

ANSWER

Use slices 1 to 3 to find the three unknowns, and keep slice 4 as a check.

1. The staircase

Let N₀, N₁ and N₂ be the concentrations of nickel centres with charge 0, −1 and −2, so that N = N₀ + N₁ + N₂. Let g₀, g₁ and g₂ be their degeneracies. The level E₁ belongs to the change 0/−1 and E₂ to −1/−2, with the degeneracies kept outside the levels. In thermal equilibrium

N₁/N₀ = (g₁/g₀) exp[(EF − E₁)/kT]
N₂/N₁ = (g₂/g₁) exp[(EF − E₂)/kT]

With all donors ionised, neutrality reads

D + p − n = N₁ + 2N₂

Write r = D/N and suppose that free carriers are few compared with D. The mean number of electrons taken up per centre is then r. For k − 1 < r < k, with k = 1 or 2, keep the two charge states −(k−1) and −k. The fraction in state −k is r − k + 1, and the fraction in the other state is k − r. Their ratio gives

EF = E_k + kT ln[ (g_(k−1)/g_k) · (r − k + 1)/(k − r) ]

At r = 1 the two outer states balance, N₀ = N₂. Multiplying the two equilibrium ratios then gives

EF = (E₁ + E₂)/2 + (kT/2) ln(g₀/g₂)

2. From Fermi level to Hall readings

For a non-degenerate crystal, p = Nv exp[−(EF − Ev)/kT] and n = Nc exp[−(Ec − EF)/kT], where Nv and Nc are the effective densities of states. The Fermi level cancels in two products:

p N₁/N₀ = P, with P = (g₁/g₀) Nv exp[−(E₁ − Ev)/kT]
n N₁/N₂ = M, with M = (g₁/g₂) Nc exp[−(Ec − E₂)/kT]

So the staircase becomes

first step (0 < r < 1): p D = P (N − D)
second step (1 < r < 2): n (2N − D) = M (D − N)

The unknowns that the readings fix are N, P and M. The levels follow from P and M once the densities of states and degeneracies are chosen.

3. The nickel concentration

Put slices 1 and 2 on the first step. Subtracting their two equations removes N:

P = (p₁D₁ − p₂D₂)/(D₂ − D₁) = 1.17 × 10¹² cm⁻³
N = D₁ + p₁D₁/P = 4.17 × 10¹⁵ cm⁻³

This N lies above D₂, as the first step requires. It also lies below D₃, while 2N lies above D₄, so slices 3 and 4 belong to the second step.

Neither T nor a density of states enters N. A factor common to both hole readings cancels as well, because it multiplies P and p₁ alike.

4. Errors of N and P

Let δ stand for a small relative error, and define

α = (N − D₁)/(D₂ − D₁) = 1.59
β = (N − D₂)/(D₂ − D₁) = 0.586
κ = N/(D₂ − D₁) = 2.09

Differentiating the two formulas of section 3 gives

δN = (αβ/κ)(δp₂ − δp₁) + α δD₂ − β δD₁
δP = α δp₁ − β δp₂ + κ (δD₁ − δD₂)

Since α − β = 1, a common scale error of the donor concentrations passes unchanged into N, and it drops out of P. For independent errors the squares add. The standard errors are 2.1 % for N and 4.5 % for P.

5. The first level

Solving the definition of P for the level gives

E₁ − Ev = kT ln[ (g₁/g₀) Nv/P ]

For the degeneracies I assume a model in which bound holes occupy four equivalent states. The neutral centre holds two holes, the singly charged one holds one, and the doubly charged one holds none. Counting the arrangements gives the assumed degeneracies g₀ = 6, g₁ = 4 and g₂ = 1. I also assume Nv = 2.5 × 10¹⁸ cm⁻³ and Nc = 5 × 10¹⁸ cm⁻³ at 180 K, both varying as T^(3/2). Then

E₁ − Ev = 220 meV

At fixed readings, the error of this level is

d(E₁ − Ev) = −kT δP + [ (E₁ − Ev)/T + 3k/2 ] dT

The first term contributes 0.70 meV and the temperature term 1.4 meV. Together they give a standard error of 1.5 meV, in which the thermometer has the larger share.

6. The second level

Slice 3 gives

M = n₃ (2N − D₃)/(D₃ − N) = 7.69 × 10¹⁰ cm⁻³
Ec − E₂ = kT ln[ (g₁/g₂) Nc/M ] = 301 meV

The error of M contains a magnifying factor G:

δM = δn₃ + G (δN − δD₃), with G = r/[(2 − r)(r − 1)] and r = D₃/N

Here G = 5.84. Its inverse is 3 − r − 2/r, which is greatest at r = √2. On the second step G therefore cannot fall below 3 + 2√2 = 5.83. Slice 3, with r = 1.44, sits close to that optimum.

The standard error of M is 14 %. The logarithm turns it into 2.1 meV. The temperature term has the same form as before, with Ec − E₂ in place of E₁ − Ev, and adds 1.8 meV. The total standard error of Ec − E₂ is 2.8 meV.

These errors hold the assumed prefactors fixed. If (g₁/g₀)Nv or (g₁/g₂)Nc were doubled, the corresponding distance from the band edge would grow by kT ln 2 = 10.8 meV. That exceeds both standard errors, so the assumed prefactors must be quoted with the levels.

7. The unused slice

The second-step formula predicts for slice 4

n₄ = M (D₄ − N)/(2N − D₄) = 1.62 × 10¹¹ cm⁻³

against the reading 1.58 × 10¹¹ cm⁻³. Let G₃ and G₄ be the values of G for slices 3 and 4. The predicted value has the relative error

δn₃ + (G₃ − G₄) δN − G₃ δD₃ + G₄ δD₄

With the error of the reading itself included, the standard error of the comparison is 11 %. The difference is smaller than that, so slice 4 is consistent with the other three.

8. Where the carrier type changes

At D = N, neutrality reduces to p − n = N₂ − N₀. Inserting N₀ = N₁p/P and N₂ = N₁n/M gives

p/n = (1 + N₁/M)/(1 + N₁/P)

The data give P > M, hence p > n: a slice with r = 1 is still p-type. This conclusion needs no band gap.

The type changes where p = n = nᵢ, that is, where EF crosses the intrinsic level

Eᵢ = (Ev + Ec)/2 + (kT/2) ln(Nv/Nc)

Free carriers cancel from neutrality at this point, and all three charge states can be kept:

r* = (1 + 2nᵢ/M)/(1 + nᵢ/P + nᵢ/M)

With an assumed gap of 0.70 eV at 180 K, nᵢ = √(Nc Nv) exp(−Eg/2kT) = 5.61 × 10⁸ cm⁻³. This gives r* = 1.007, or a donor concentration of 4.20 × 10¹⁵ cm⁻³. If the assumed gap is replaced by the compiled value for Ge at 300 K, 0.66 eV (Wing 2021), while the other parameters stay fixed, r* becomes 1.024.

9. The staircase recovered

The same assumed gap puts all positions on one scale, EF − Ev:

Slice 1, r = 0.240: 208 meV
Slice 2, r = 0.719: 241 meV
Hypothetical slice, r = 1: 323 meV
Slice 3, r = 1.44: 417 meV
Slice 4, r = 1.68: 432 meV

The intrinsic level lies at 345 meV, above the r = 1 value and below slice 3, in agreement with the carrier types.

10. Checking the simplifications

The formulas for the two steps dropped free carriers from neutrality and one charge state from each step. Restoring both gives

D + p − n = N (1 + 2n/M)/(1 + p/P + n/M), with np = nᵢ²

Solving this equation with the inferred N, P and M returns the majority concentrations of slices 1 to 3 to within 1 %. That is less than the 2 % error of the readings.